# Non-Abelian Berry curvature of heavy and light holes

## 1. One spin state that follows a direction

Take a spin $J=3/2$ (with $\mathbf J$ dimensionless) and a wave vector $\mathbf k\neq0$ with direction $\hat{\mathbf k}$ and polar angles $\theta,\phi$. Let the state be the eigenstate of $\hat{\mathbf k}\cdot\mathbf J$ with eigenvalue $\lambda$, the helicity. Rotating the eigenstate $|\lambda\rangle$ of $J_z$ produces it:

$$|u_\lambda(\theta,\phi)\rangle=e^{-i\phi J_z}e^{-i\theta J_y}|\lambda\rangle .$$

Define the Berry connection by $A_\mu=i\langle u|\partial_\mu u\rangle$. This convention fixes all later signs. The $\theta$ derivative brings down $-iJ_y$ next to $|\lambda\rangle$, so $A_\theta=\langle\lambda|J_y|\lambda\rangle=0$. The $\phi$ derivative brings down $-iJ_z$ on the left, so

$$A_\phi=\langle\lambda|J_z(\theta)|\lambda\rangle,\qquad J_z(\theta)=e^{i\theta J_y}J_ze^{-i\theta J_y}.$$

With $J_x(\theta)$ defined likewise, $dJ_z(\theta)/d\theta$ is the rotated $i[J_y,J_z]=-J_x$, and $dJ_x(\theta)/d\theta$ is the rotated $i[J_y,J_x]=J_z$. The solution with the right values at $\theta=0$ is

$$J_z(\theta)=\cos\theta\,J_z-\sin\theta\,J_x .$$

Since $\langle\lambda|J_x|\lambda\rangle=0$, we have $A_\phi=\lambda\cos\theta$ and

$$F_{\theta\phi}=\partial_\theta A_\phi-\partial_\phi A_\theta=-\lambda\sin\theta .$$

For Cartesian components, write $F_{\mu\nu}=\epsilon_{\mu\nu\rho}B_\rho$. Then

$$F_{\theta\phi}=\sum_{\mu\nu}\frac{\partial k_\mu}{\partial\theta}\frac{\partial k_\nu}{\partial\phi}F_{\mu\nu}=\mathbf B\cdot(\partial_\theta\mathbf k\times\partial_\phi\mathbf k)=k^2\sin\theta\;\mathbf B\cdot\hat{\mathbf k}.$$

The state does not depend on $|\mathbf k|$, so curvature components with a radial leg vanish and $\mathbf B$ is radial:

$$\mathbf B=-\lambda\,\mathbf k/k^3 .$$

This is the field of a monopole at $\mathbf k=0$. For $\mathbf k=(0.1,0.2,0.2)\ \mathrm{nm}^{-1}$, with $k=0.300\ \mathrm{nm}^{-1}$, and $\lambda=1/2$, it gives $F_{xy}=-0.5\times0.2/0.027=-3.70\ \mathrm{nm}^2$.

## 2. Holes come in pairs

The spherical Luttinger Hamiltonian, with hole energies counted upward, is

$$H=\frac{\hbar^2}{2m_0}\left[\left(\gamma_1+\tfrac52\gamma_2\right)k^2-2\gamma_2(\mathbf k\cdot\mathbf J)^2\right],\qquad \gamma_2>0 .$$

On a helicity state $(\mathbf k\cdot\mathbf J)^2=\lambda^2k^2$. For $\lambda=\pm3/2$ the bracket is $(\gamma_1+\frac52\gamma_2-\frac92\gamma_2)k^2$, and for $\lambda=\pm1/2$ it is $(\gamma_1+\frac52\gamma_2-\frac12\gamma_2)k^2$. Hence

$$E_H=\frac{\hbar^2k^2}{2m_0}(\gamma_1-2\gamma_2),\qquad E_L=\frac{\hbar^2k^2}{2m_0}(\gamma_1+2\gamma_2).$$

Take the round model parameters $\gamma_1=7$, $\gamma_2=2$ and the wave vector above. With $\hbar^2/2m_0=0.0381\ \mathrm{eV\,nm^2}$, the heavy holes lie at $0.0381\times0.09\times3\ \mathrm{eV}=10.29$ meV and the light holes at $0.0381\times0.09\times11\ \mathrm{eV}=37.72$ meV.

Each level holds two states, $\lambda$ and $-\lambda$, and the Hamiltonian does not prefer one basis of the pair to another. The basis may even be chosen differently at each $\mathbf k$. The single-state formula of section 1 therefore has no clear claim on either level. We need a curvature that belongs to the pair.

## 3. From one state to a level

Let a level be $N$-fold degenerate in a region of $\mathbf k$ and separated by a gap from all other levels. Choose a smooth orthonormal frame $|u_n(\mathbf k)\rangle$, $n=1,\dots,N$, and let $P=\sum_n|u_n\rangle\langle u_n|$. A state in the level is $|\psi\rangle=\sum_n|u_n\rangle c_n$. Its derivative generally leaves the level, and the part that stays has components

$$\langle u_m|\partial_\mu\psi\rangle=\partial_\mu c_m+\sum_n\langle u_m|\partial_\mu u_n\rangle c_n .$$

With the matrix $(A_\mu)_{mn}=i\langle u_m|\partial_\mu u_n\rangle$ this reads

$$D_\mu c=(\partial_\mu-iA_\mu)c .$$

Differentiating $\langle u_m|u_n\rangle=\delta_{mn}$ gives $\langle\partial_\mu u_m|u_n\rangle=-\langle u_m|\partial_\mu u_n\rangle$, which makes $A_\mu$ Hermitian.

Ordinary derivatives commute; projected ones need not. Acting on an arbitrary $c$,

$$D_\mu D_\nu c=\partial_\mu\partial_\nu c-i(\partial_\mu A_\nu)c-iA_\nu\partial_\mu c-iA_\mu\partial_\nu c-A_\mu A_\nu c .$$

On subtracting the same expression with $\mu$ and $\nu$ exchanged, the second derivatives cancel. The two terms with one derivative of $c$ are together symmetric in $\mu,\nu$ and cancel as well. What remains contains no derivative of $c$:

$$[D_\mu,D_\nu]c=-i(\partial_\mu A_\nu-\partial_\nu A_\mu)c-[A_\mu,A_\nu]c\equiv-iF_{\mu\nu}c .$$

Multiplying by $i$, and using $i\times(-1)=-i$ for the last term,

$$F_{\mu\nu}=\partial_\mu A_\nu-\partial_\nu A_\mu-i[A_\mu,A_\nu].$$

This matrix is the curvature of the level. In the limit $N=1$ the commutator vanishes and section 1 is recovered.

## 4. Changing the frame

Let $|u'_n\rangle=\sum_m|u_m\rangle U_{mn}(\mathbf k)$ with $U$ unitary and smooth. The product rule gives

$$A'_\mu=U^\dagger A_\mu U+iU^\dagger\partial_\mu U .$$

The same physical state has components $c=Uc'$. In the new frame,

$$D'_\mu c'=\partial_\mu c'-iU^\dagger A_\mu Uc'+U^\dagger(\partial_\mu U)c'=U^\dagger(\partial_\mu-iA_\mu)(Uc'),$$

because $U^\dagger\partial_\mu(Uc')=\partial_\mu c'+U^\dagger(\partial_\mu U)c'$. As operators, $D'_\mu=U^\dagger D_\mu U$. In a product of two such operators the inner factor $UU^\dagger$ is 1, so $[D'_\mu,D'_\nu]=U^\dagger[D_\mu,D_\nu]U$, and therefore

$$F'_{\mu\nu}=U^\dagger F_{\mu\nu}U .$$

This is gauge covariance. The derivative part alone does not share it. Solving the last result for that part gives

$$\partial_\mu A'_\nu-\partial_\nu A'_\mu=U^\dagger(\partial_\mu A_\nu-\partial_\nu A_\mu)U+i\left([A'_\mu,A'_\nu]-U^\dagger[A_\mu,A_\nu]U\right),$$

and the last bracket is in general nonzero, since $A'$ contains $iU^\dagger\partial U$.

For $N=1$ and $U=e^{i\chi}$, the rules reduce to $A'_\mu=A_\mu-\partial_\mu\chi$ and $F'=F$. For $N>1$ the matrix $F$ does change, but its eigenvalues and trace do not. A diagonal element has a meaning once the basis state is named.

For the light holes I applied a $\mathbf k$-dependent $U$ to a smooth frame and measured the failure $X'-U^\dagger XU$ by the root of the summed squared moduli of its elements. For $X=\partial_xA_y-\partial_yA_x$ it is $32.1\ \mathrm{nm}^2$; this size depends on the frames chosen. For $X=F_{xy}$ it is $3\times10^{-6}\ \mathrm{nm}^2$, at the level of the finite-difference error.

## 5. The same curvature without a frame

Let $Q=1-P$. In the derivative part the mixed second derivatives cancel:

$$(\partial_\mu A_\nu-\partial_\nu A_\mu)_{mn}=i\langle\partial_\mu u_m|\partial_\nu u_n\rangle-(\mu\leftrightarrow\nu).$$

For the product of connections, $i^2=-1$ and the sign from orthonormality combine to

$$(A_\mu A_\nu)_{mn}=-\sum_p\langle u_m|\partial_\mu u_p\rangle\langle u_p|\partial_\nu u_n\rangle=\langle\partial_\mu u_m|P|\partial_\nu u_n\rangle .$$

Thus $-i[A_\mu,A_\nu]$ removes the part of the first expression that lies inside the level:

$$(F_{\mu\nu})_{mn}=i\langle\partial_\mu u_m|Q|\partial_\nu u_n\rangle-(\mu\leftrightarrow\nu).$$

Curvature comes from excursions out of the level and back. If the "level" contains the whole Hilbert space, $Q=0$ and $F=0$, even though $A$ may be nonzero.

Next, differentiate $P^2=P$ and multiply by $P$ on both sides. The result $2P(\partial_\mu P)P=P(\partial_\mu P)P$ shows that $P(\partial_\mu P)P=0$. Moreover $P(\partial_\mu P)Q=\sum_m|u_m\rangle\langle\partial_\mu u_m|Q$, and its adjoint is $Q(\partial_\mu P)P$. The operator whose matrix is $F$ is therefore

$$\mathcal F_{\mu\nu}=\sum_{mn}|u_m\rangle(F_{\mu\nu})_{mn}\langle u_n|=iP[\partial_\mu P,\partial_\nu P]P .$$

No frame appears here, which proves covariance a second time.

The Hamiltonian gives a third form. Differentiate $(H-E)|u_n\rangle=0$ and project on an eigenstate $|l\rangle$ outside the level. The term with $\partial_\nu E$ drops by orthogonality, leaving $\langle l|\partial_\nu u_n\rangle=\langle l|\partial_\nu H|u_n\rangle/(E-E_l)$. Hence

$$(F_{\mu\nu})_{mn}=i\sum_{l\notin P}\frac{\langle u_m|\partial_\mu H|l\rangle\langle l|\partial_\nu H|u_n\rangle-(\mu\leftrightarrow\nu)}{(E-E_l)^2}.$$

The denominators show where the gap is needed.

## 6. What a small loop does

Transport a state so that its projected derivative along the path vanishes, $dc=i\sum_\mu A_\mu dk_\mu\,c$. At a point $\mathbf k_0$ choose $U=\exp[i\sum_\mu A_\mu(\mathbf k_0)(k_\mu-k_{0\mu})]$. There $U=1$ and $iU^\dagger\partial_\mu U=-A_\mu$, so the new connection vanishes at $\mathbf k_0$. In this frame $F_{xy}(\mathbf k_0)=\partial_xA_y-\partial_yA_x$, and nearby $A$ grows linearly with distance.

Now go from $\mathbf k_0$ to a corner of a square of side $a$ centred there, counterclockwise round the square, and back. The legs out and back cancel at first order in $A$. On the square the linear part of $A$ gives $\oint\mathbf A\cdot d\mathbf k=a^2(\partial_xA_y-\partial_yA_x)$. Terms of second order in $A$ are of order $a^4$, because $A$ and the path length are each of order $a$. Hence

$$W=1+ia^2F_{xy}(\mathbf k_0)+O(a^3).$$

For $N=1$ this is a phase $a^2F_{xy}$. For a pair it is a small unitary matrix: a common phase from the trace of $F_{xy}$ and a rotation within the pair from its traceless part. With $a=0.006\ \mathrm{nm}^{-1}$, transport by successive projections gives $F_{xy}$ eigenvalues $\pm11.112\ \mathrm{nm}^2$ for heavy and $\pm11.110\ \mathrm{nm}^2$ for light holes. The next section supplies the value to compare with, $\pm11.111\ \mathrm{nm}^2$.

## 7. Heavy and light holes

The projectors follow from the eigenvalues $9/4$ and $1/4$ of $(\hat{\mathbf k}\cdot\mathbf J)^2$:

$$P_H=\tfrac12\left[(\hat{\mathbf k}\cdot\mathbf J)^2-\tfrac14\right],\qquad P_L=\tfrac12\left[\tfrac94-(\hat{\mathbf k}\cdot\mathbf J)^2\right].$$

They contain neither $\gamma_1$ nor $\gamma_2$, so in this spherical four-state model the curvature does not either. Reversing the energy sign, to count electron energies, also leaves them unchanged.

Put $\mathbf k$ along $z$. A small $\delta k_x$ changes $\hat{\mathbf k}$ by $\delta k_x/k$ along $x$, so

$$\partial_xP_H=\frac{R_x}{2k},\quad \partial_yP_H=\frac{R_y}{2k},\quad \partial_zP_H=0,\qquad R_\mu=J_\mu J_z+J_zJ_\mu .$$

For $P_L=1-P_H$ both signs reverse, which does not affect a product of two derivatives. Between $J_z$ eigenstates, $\langle\lambda|R_\mu|\lambda'\rangle=(\lambda+\lambda')\langle\lambda|J_\mu|\lambda'\rangle$. This vanishes between $1/2$ and $-1/2$. From $\langle\frac32|J_x|\frac12\rangle=\frac{\sqrt3}{2}$ and $\langle\frac32|J_y|\frac12\rangle=-\frac{i\sqrt3}{2}$,

$$\langle\tfrac32|R_x|\tfrac12\rangle=\sqrt3,\qquad\langle\tfrac32|R_y|\tfrac12\rangle=-i\sqrt3 .$$

The operator formula then gives, for $\lambda=3/2$ with intermediate state $1/2$,

$$F_{xy}=\frac{i}{4k^2}\left[\sqrt3\,(i\sqrt3)-(-i\sqrt3)\sqrt3\right]=\frac{i(6i)}{4k^2}=-\frac{3}{2k^2},$$

and for $\lambda=1/2$ with intermediate state $3/2$,

$$F_{xy}=\frac{i}{4k^2}\left[\sqrt3\,(-i\sqrt3)-(i\sqrt3)\sqrt3\right]=\frac{i(-6i)}{4k^2}=+\frac{3}{2k^2}.$$

For the negative helicities, $\langle-\frac12|R_x|-\frac32\rangle=-\sqrt3$ and $\langle-\frac12|R_y|-\frac32\rangle=+i\sqrt3$. The same two lines give $+3/(2k^2)$ for $\lambda=-3/2$ and $-3/(2k^2)$ for $\lambda=-1/2$. Off-diagonal elements vanish: $3/2$ and $1/2$ connect with each other, $-3/2$ and $-1/2$ with each other, and no intermediate state joins $\lambda$ to $-\lambda$.

At this point $\mathcal F_{xy}$ is thus $-J_zP_H/k^2$ for heavy holes and $+3J_zP_L/k^2$ for light holes. Components with a $z$ leg vanish because $\partial_zP=0$. Rotating $\mathbf k$ and the spin together carries $P$ into $P$ at the new wave vector, so the result for any direction is

$$\mathcal F^{H}_{\mu\nu}=-\epsilon_{\mu\nu\rho}\frac{k_\rho}{k^3}(\hat{\mathbf k}\cdot\mathbf J)P_H,\qquad
\mathcal F^{L}_{\mu\nu}=+3\,\epsilon_{\mu\nu\rho}\frac{k_\rho}{k^3}(\hat{\mathbf k}\cdot\mathbf J)P_L .$$

At the example point $3/(2k^2)=1.5/0.09=16.67\ \mathrm{nm}^2$. The direction cosines $(1/3,2/3,2/3)$ give eigenvalues $\pm5.56\ \mathrm{nm}^2$ for $F_{yz}$ and $\pm11.11\ \mathrm{nm}^2$ for $F_{zx}$ and $F_{xy}$, in both levels. Direct differentiation of a frame, commutator included, reproduces the formulas to about $10^{-6}\ \mathrm{nm}^2$.

## 8. Where the light-hole pair departs from one state

For heavy holes the pair result is $-\lambda\mathbf k/k^3$, as in section 1. For light holes it is $+3\lambda\mathbf k/k^3$: at the example point $+11.11\ \mathrm{nm}^2$ for $\lambda=1/2$, against $-3.70\ \mathrm{nm}^2$ for the same state treated alone.

The difference can be counted. With $\mathbf k$ along $z$, tilting toward $x$ is a rotation about $y$, and tilting toward $y$ is a rotation about $-x$. Up to a phase choice, $|\partial_xu_\lambda\rangle=-iJ_y|\lambda\rangle/k$ and $|\partial_yu_\lambda\rangle=iJ_x|\lambda\rangle/k$. An intermediate state $l$ then contributes

$$\frac{i}{k^2}\left[\langle\lambda|J_x|l\rangle\langle l|J_y|\lambda\rangle-\langle\lambda|J_y|l\rangle\langle l|J_x|\lambda\rangle\right].$$

For $\lambda=1/2$, the state $l=3/2$ gives $+3/(2k^2)$. The partner $l=-1/2$, with $\langle\frac12|J_x|-\frac12\rangle=1$ and $\langle\frac12|J_y|-\frac12\rangle=-i$, gives $i[i-(-i)]/k^2=-2/k^2$. The single state includes both: $3/2-2=-1/2$. The pair excludes its own partner and keeps $+3/2$. For heavy holes the partner is three units of helicity away, $J_x$ and $J_y$ do not reach it, and nothing is excluded.

This matters if a term $\beta\,\mathbf k\cdot\mathbf J$ is added. Its eigenstates are helicity states, so for $\beta\neq0$ it splits the light pair into single states with curvature $-\lambda\mathbf k/k^3$. The term leaves $P_L$ unchanged, so $\mathcal F^L$ is still the curvature of the two-state subspace. What changes is which curvature governs transport. Take $|\beta|k$ small compared with the gap between light and heavy holes. The restriction matters because the term shifts each state by $\lambda\beta k$. For $\beta>0$ the heavy state $+3/2$ meets the light state $-1/2$ when $\beta k$ is half that gap, and the light state $+1/2$ when $\beta k$ equals it; for $\beta<0$ all helicities change sign. Only the second crossing joins neighbouring helicities, which $J_x$ and $J_y$ connect directly. Under this condition the single-state value applies when the motion in $\mathbf k$ is slow on the scale set by the splitting $|\beta|k$. The pair value applies when the motion is fast on that scale but slow on the scale set by the gap to the heavy holes.

## 9. The definition in the helicity frame

Keep both states of a pair in the frame of section 1. The expectation values become blocks: $A_\theta=J_y$ and $A_\phi=\cos\theta J_z-\sin\theta J_x$, restricted to the chosen $\pm\lambda$. For light holes the blocks are $J_x\to\sigma_x$, $J_y\to\sigma_y$, $J_z\to\sigma_z/2$. The derivative part is

$$\partial_\theta A_\phi-\partial_\phi A_\theta=-\tfrac12\sin\theta\,\sigma_z-\cos\theta\,\sigma_x .$$

Using $[\sigma_y,\sigma_z]=2i\sigma_x$ and $[\sigma_y,\sigma_x]=-2i\sigma_z$,

$$-i[A_\theta,A_\phi]=-i\left(i\cos\theta\,\sigma_x+2i\sin\theta\,\sigma_z\right)=\cos\theta\,\sigma_x+2\sin\theta\,\sigma_z .$$

The $\sigma_x$ terms cancel and $F_{\theta\phi}=\frac32\sin\theta\,\sigma_z$, in agreement with section 7. At $\theta=60^\circ$ the derivative part has $\sigma_z$ coefficient $-0.433$ and the commutator $+1.732$; their sum, $1.299$, divided by $\sin60^\circ$ is $1.5$.

For heavy holes $J_x$ and $J_y$ have no elements between $3/2$ and $-3/2$. Then $A_\theta=0$, the commutator vanishes in this frame, and $F_{\theta\phi}=-\frac32\sin\theta\,\sigma_z$.

## 10. Zero trace, and the limits of the result

Time reversal reverses $\mathbf k$ and $\mathbf J$; inversion reverses $\mathbf k$ alone. Their product $\Theta$ keeps $\mathbf k$, reverses $\mathbf J$ and is antiunitary. $H$ is even in $\mathbf J$, so $\Theta$ commutes with $H(\mathbf k)$, with $P$ and with $\partial_\mu P$. It turns the prefactor $i$ in $\mathcal F=iP[\partial_\mu P,\partial_\nu P]P$ into $-i$:

$$\Theta\mathcal F_{\mu\nu}\Theta^{-1}=-\mathcal F_{\mu\nu}.$$

The trace of a Hermitian operator is real and unchanged by $\Theta$, so it must vanish here. For a nondegenerate level this symmetry would remove the curvature; for a Kramers pair it permits eigenvalues of opposite sign. An equal mixture of the two states has zero mean curvature, while transport round a loop still acts on each state.

The curvature falls as $1/k^2$ and diverges as $k\to0$, where the levels meet and the derivation does not apply. The limit $\gamma_2\to0$ is different. The gap $4\gamma_2\hbar^2k^2/2m_0$, here $27.4$ meV, closes, while the formulas for each pair stay unchanged for every $\gamma_2>0$. At $\gamma_2=0$ the four states form one level, $Q=0$ within this model, and the curvature is zero. The limit of the pair curvatures is thus not the curvature at the limit. The reason is the definition of the level: a small gap leaves $P$ intact, but slow motion in $\mathbf k$ must then be slower still for the state to remain in its pair.

Sections 3 to 6 hold for any isolated level, but the formulas of section 7 belong to the spherical four-state model and do not give the curvature of holes in a real crystal. The cubic Luttinger Hamiltonian has a third parameter: the terms $k_\mu^2J_\mu^2$ carry $\gamma_2$, and the mixed terms $k_\mu k_\nu(J_\mu J_\nu+J_\nu J_\mu)$ with $\mu<\nu$ carry $\gamma_3$. For $\mathbf k$ along a cube axis $z$, $\partial_xH$ and $\partial_yH$ are then proportional to $\gamma_3R_x$ and $\gamma_3R_y$, while the gap is proportional to $\gamma_2$. The last formula of section 5 therefore multiplies $3/(2k^2)$ by $(\gamma_3/\gamma_2)^2$, about a factor 2 for GaAs-like values $\gamma_2=2.06$, $\gamma_3=2.93$. In other directions the factor differs: with these values the $F_{xy}$ eigenvalues at the example point are near $\pm8.0\ \mathrm{nm}^2$ instead of $\pm11.1\ \mathrm{nm}^2$. The split-off band is also left out. It mixes into the light holes, and in the spherical six-state model with $\gamma_1=7$, $\gamma_2=2$ it lowers their value at the example point to about $\pm11.0\ \mathrm{nm}^2$ for a split-off gap of $341$ meV and $\pm7.9\ \mathrm{nm}^2$ for $44$ meV, while the heavy-hole value is unchanged. The zero-trace argument carries over as long as time reversal and inversion are both symmetries.

The numerical output gives the remaining components and the deviations for the spherical four-state model.

## Computed values

```
gamma1, gamma2 = 7.0, 2.0
k = [0.1 0.2 0.2] 1/nm, |k| = 0.300 1/nm
hbar^2/(2 m0) = 0.038100 eV nm^2
heavy, light energy = 10.287, 37.719 meV
3/(2 k^2) = 16.6667 nm^2
heavy F_xy eigenvalues = -11.1111, 11.1111 nm^2
heavy F_yz eigenvalues = -5.5556, 5.5556 nm^2
heavy F_zx eigenvalues = -11.1111, 11.1111 nm^2
heavy: largest deviation from formula = 7.7e-07 nm^2
light F_xy eigenvalues = -11.1111, 11.1111 nm^2
light F_yz eigenvalues = -5.5556, 5.5556 nm^2
light F_zx eigenvalues = -11.1111, 11.1111 nm^2
light: largest deviation from formula = 1.1e-06 nm^2
loop side = 0.0060 1/nm
heavy F_xy from loop = -11.112, 11.112 nm^2
light F_xy from loop = -11.110, 11.110 nm^2
norm of X' - U^+ X U under the gauge change (light holes):
  X = A_x: 5.485 nm
  X = d_x A_y - d_y A_x: 32.051 nm^2
  X = F_xy: 3.2e-06 nm^2
helicity frame at theta = 60.0 deg, dimensionless:
  heavy derivative: sigma_x 0.0000, sigma_z -1.2990
  heavy commutator: sigma_x 0.0000, sigma_z -0.0000
  heavy F_theta,phi / sin(theta): sigma_z -1.5000
  light derivative: sigma_x -0.5000, sigma_z -0.4330
  light commutator: sigma_x 0.5000, sigma_z 1.7321
  light F_theta,phi / sin(theta): sigma_z 1.5000
lambda = 1.5: F_xy alone -11.1111, in heavy pair -11.1111 nm^2
lambda = 0.5: F_xy alone -3.7037, in light pair 11.1111 nm^2
```
